# Equivalent time at peak temperature of a triangular thermal spike: a program that tests the result

```python
"""
Equivalent time at peak temperature of a triangular thermal spike.

Result under test: for a rate proportional to exp(-E/(kB T)), linear heating
at rate a from a base T0 to a peak Tp and linear cooling at rate b to T0,
    t_eq = (kB Tp^2/E) (1/a + 1/b) (1 - 2 eps + ...),   eps = kB Tp/E,
provided eps << 1 and u0 = (E/kB)(1/T0 - 1/Tp) >> 1.
t_eq is the time at constant Tp with the same time-integrated rate.
Temperatures in K, energies in eV, times in s, lengths in nm unless named.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.special import expn

KB = constants.k / constants.e  # eV/K


def weight(temp, peak, energy):
    """Rate at temp divided by rate at peak."""
    return np.exp(-(energy / KB) * (1 / temp - 1 / peak))


def integrate(function, low, high):
    return quad(function, low, high, epsabs=0, epsrel=1e-10, limit=300)[0]


def time_from_definition(peak, base, up, down, energy):
    """Time integral of the relative rate over both ramps."""
    total = 0.0
    for rate in (up, down):
        total += integrate(lambda t: weight(peak - rate * t, peak, energy),
                           0, (peak - base) / rate)
    return total


def time_leading(peak, up, down, energy):
    return KB * peak**2 / energy * (1 / up + 1 / down)


def time_closed(peak, base, up, down, energy):
    """Closed form with exponential integrals, finite base included."""
    x = energy / (KB * peak)
    full = np.exp(x) * expn(2, x)
    lost = base / peak * np.exp(x) * expn(2, x * peak / base)
    return peak * (1 / up + 1 / down) * (full - lost)


# ---- General tests: closed form, bounds, and loss below the base
for peak, up, down in ((1323.15, 250., 80.), (1573.15, 1e6, 2e5)):
    for energy in (1.5, 3.5, 5.0):
        eps = KB * peak / energy
        lead = time_leading(peak, up, down, energy)
        deep = time_from_definition(peak, 300., up, down, energy)
        assert 1 - 2 * eps < deep / lead < 1 - 2 * eps + 6 * eps**2
        for base in (300., 900., peak - 50):
            direct = time_from_definition(peak, base, up, down, energy)
            closed = time_closed(peak, base, up, down, energy)
            assert abs(direct / closed - 1) < 1e-7
            u0 = energy / KB * (1 / base - 1 / peak)
            bound = np.exp(-u0) * (base / peak)**2
            assert (deep - direct) / lead < bound + 1e-9

# ---- Worked example: boron marker in silicon, rough diffusion parameters
Tp, T0 = 1050 + 273.15, 600 + 273.15
a, b = 250., 80.
E, D0 = 3.5, 1.0  # eV, cm^2/s
eps = KB * Tp / E
width = KB * Tp**2 / E
u0 = E / KB * (1 / T0 - 1 / Tp)
t_lead = time_leading(Tp, a, b, E)
t_corr = t_lead * (1 - 2 * eps)
t_eq = time_from_definition(Tp, T0, a, b, E)
base_loss = 1 - t_eq / time_closed(Tp, 300., a, b, E)
shallow = time_from_definition(Tp, Tp - 50, a, b, E)
share = time_from_definition(Tp, Tp - width, a, b, E) / t_eq
t_other = time_from_definition(Tp, T0, a, b, 5.0)
assert abs(t_corr / t_eq - 1) < 6 * eps**2 / (1 - 2 * eps)
assert shallow < 0.8 * t_lead  # small eps alone does not suffice

# ---- Second-order reaction through the spike against isothermal solution
t_up, t_down = (Tp - T0) / a, (Tp - T0) / b


def spike_temperature(t):
    return Tp + a * t if t < 0 else Tp - b * t


peak_rate = 3.0  # 1/s
amount = 1.0
for start, stop in ((-t_up, 0.), (0., t_down)):
    run = solve_ivp(
        lambda t, y: -peak_rate * weight(spike_temperature(t), Tp, E) * y**2,
        (start, stop), [amount], rtol=1e-9, atol=1e-12, max_step=0.05)
    amount = run.y[0, -1]
isothermal = 1 / (1 + peak_rate * time_closed(Tp, T0, a, b, E))
assert abs(amount - isothermal) < 1e-6

# ---- Diffusion equation through the spike against an isothermal Gaussian
D_cm = D0 * np.exp(-E / (KB * Tp))
D_peak = D_cm * 1e14  # nm^2/s
sigma0 = 5.0
x_grid = np.linspace(-40, 40, 321)
dx = x_grid[1] - x_grid[0]


def gaussian(sigma):
    return np.exp(-x_grid**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))


profile = gaussian(sigma0)
for start, stop, steps in ((-t_up, 0., 800), (0., t_down, 1600)):
    dt = (stop - start) / steps
    for n in range(steps):
        temp = spike_temperature(start + (n + 0.5) * dt)
        r = D_peak * weight(temp, Tp, E) * dt / (2 * dx**2)
        right = (1 - 2 * r) * profile
        right[1:] += r * profile[:-1]
        right[:-1] += r * profile[1:]
        bands = np.full((3, x_grid.size), -r)
        bands[1] = 1 + 2 * r
        profile = solve_banded((1, 1), bands, right)
sigma1 = np.sqrt(sigma0**2 + 2 * D_peak * time_closed(Tp, T0, a, b, E))
mismatch = np.max(np.abs(profile - gaussian(sigma1))) / profile.max()
assert mismatch < 2e-4

# ---- Neglected: rounded tip, slope passing linearly from +a to -b
tip_time = 0.5
curvature = (a + b) / tip_time


def rounded_side(rate):
    join = rate / curvature

    def relative_rate(s):
        if s < join:
            drop = curvature * s**2 / 2
        else:
            drop = rate * s - rate**2 / (2 * curvature)
        return weight(Tp - drop, Tp, E)
    end = (Tp - T0) / rate + join / 2
    return integrate(relative_rate, 0, join) + integrate(
        relative_rate, join, end)


t_round = rounded_side(a) + rounded_side(b)
assert t_round > t_eq

# ---- Neglected: radiative cooling, dT/dt = -b (T/Tp)^4
t_end = Tp / (3 * b) * ((Tp / T0)**3 - 1)
cool_rad = integrate(
    lambda t: weight(Tp * (1 + 3 * b * t / Tp)**(-1 / 3), Tp, E), 0, t_end)
assert abs(cool_rad / (width / b * (1 + 2 * eps + 2 * eps**2)) - 1) < 1e-5
t_rad = t_eq * (1 / a) / (1 / a + 1 / b) + cool_rad

# ---- Neglected: error of the peak temperature


def budget(peak):
    """Time-integrated rate in units of the rate at the nominal peak."""
    return weight(peak, Tp, E) * time_from_definition(peak, T0, a, b, E)


slope = (np.log(budget(Tp + 0.1)) - np.log(budget(Tp - 0.1))) / 0.2
assert abs(slope / ((1 / a + 1 / b) / t_eq) - 1) < 1e-4
peak_error = 5.0
budget_change = budget(Tp + peak_error) / budget(Tp) - 1

# ---- Neglected: hole-enhanced diffusion, factor p/ni (rough silicon values)
gap_hot, dos_300 = 0.7, 3e19  # eV at peak temperature, cm^-3 at 300 K
ni = dos_300 * (Tp / 300)**1.5 * np.exp(-gap_hot / (2 * KB * Tp))


def hole_ratio(acceptors):
    half = acceptors / (2 * ni)
    return half + np.sqrt(half**2 + 1)


marker_doping, heavy_doping = 1e18, 1e20  # cm^-3

# ---- Neglected: interstitials from an added implant, absorbing surface
# In a half-space, D_I C_I integrated over infinite time, per unit dose, must
# equal min(x, source depth). In a finite anneal this holds only for depths
# much smaller than the interstitial diffusion length.
for x, depth in ((0.5, 1.0), (1.0, 1.0), (3.0, 1.0)):
    exposure = quad(
        lambda y: (np.exp(-(x - depth)**2 / (4 * y**2))
                   - np.exp(-(x + depth)**2 / (4 * y**2))) / np.sqrt(np.pi),
        0, np.inf, limit=300)[0]
    assert abs(exposure - min(x, depth)) < 1e-6
dose, source_depth = 1e15, 4.0  # cm^-2, nm
self_diffusion, atom_density = 5e-16, 5e22  # cm^2/s at peak, cm^-3
t_ted = dose * source_depth * 1e-7 / (self_diffusion * atom_density)

# ---- Output
print(f"peak temperature Tp: {Tp:.2f} K = {Tp - 273.15:.0f} C")
print(f"base temperature T0: {T0:.2f} K = {T0 - 273.15:.0f} C")
print(f"heating rate a: {a:.0f} K/s")
print(f"cooling rate b: {b:.0f} K/s")
print(f"activation energy E: {E:.1f} eV")
print(f"diffusion prefactor: {D0:.1f} cm^2/s")
print(f"kB: {KB:.6e} eV/K")
print(f"kB Tp: {KB * Tp:.5f} eV")
print(f"eps = kB Tp/E: {eps:.5f}")
print(f"width kB Tp^2/E: {width:.2f} K")
print(f"1/a + 1/b: {1 / a + 1 / b:.5f} s/K")
print(f"u0 at the base: {u0:.2f}")
print(f"t_eq, leading formula: {t_lead:.4f} s")
print(f"t_eq, with factor 1-2eps: {t_corr:.4f} s")
print(f"t_eq, full integral: {t_eq:.4f} s")
print(f"leading formula too long by: {100 * (t_lead / t_eq - 1):.2f} %")
print(f"fraction lost below base: {base_loss:.1e}")
print(f"share of t_eq within one width of peak: {100 * share:.1f} %")
print(f"t_eq if base is 50 K below peak: {shallow:.4f} s")
print(f"t_eq for a process with E = 5 eV: {t_other:.4f} s")
print(f"total duration of spike: {t_up + t_down:.3f} s")
print(f"reaction test, rate constant at peak: {peak_rate:.1f} 1/s")
print(f"reaction test, left after spike: {amount:.6f}")
print(f"reaction test, left after isothermal: {isothermal:.6f}")
print(f"boron diffusivity at peak: {D_cm:.3e} cm^2/s")
print(f"boron diffusivity at peak: {D_peak:.3f} nm^2/s")
print(f"integral of D over time: {D_peak * t_eq:.3f} nm^2")
print(f"rms broadening sqrt(2 D t_eq): {np.sqrt(2*D_peak*t_eq):.3f} nm")
print(f"marker sigma before: {sigma0:.2f} nm")
print(f"marker sigma after: {sigma1:.3f} nm")
print(f"profile mismatch, of maximum: {mismatch:.1e}")
print(f"tip rounding time: {tip_time:.1f} s")
print(f"t_eq with rounded tip: {t_round:.4f} s")
print(f"change by rounded tip: {100 * (t_round / t_eq - 1):+.1f} %")
print(f"t_eq with radiative cooling: {t_rad:.4f} s")
print(f"change by radiative cooling: {100 * (t_rad / t_eq - 1):+.1f} %")
print(f"budget sensitivity d ln B/dTp: {100 * slope:.2f} %/K")
print(f"budget change for peak +{peak_error:.0f} K: "
      f"{100 * budget_change:+.1f} %")
print(f"rough gap at peak temperature: {gap_hot:.1f} eV")
print(f"rough mean density of states, 300 K: {dos_300:.0e} cm^-3")
print(f"intrinsic density ni at peak: {ni:.2e} cm^-3")
print(f"p/ni at doping {marker_doping:.0e} cm^-3: "
      f"{hole_ratio(marker_doping):.3f}")
print(f"p/ni at doping {heavy_doping:.0e} cm^-3: "
      f"{hole_ratio(heavy_doping):.2f}")
print(f"added implant, interstitial dose: {dose:.0e} cm^-2")
print(f"added implant, source depth: {source_depth:.0f} nm")
print(f"rough interstitial self-diffusion: {self_diffusion:.0e} cm^2/s")
print(f"silicon atom density, rough: {atom_density:.0e} cm^-3")
print(f"implant-damage equivalent time: {t_ted:.1f} s")
print(f"ratio to t_eq of spike: {t_ted / t_eq:.1f}")
print(f"rms broadening by damage: {np.sqrt(2 * D_peak * t_ted):.1f} nm")
print("tests ok")
```

It prints:

```
peak temperature Tp: 1323.15 K = 1050 C
base temperature T0: 873.15 K = 600 C
heating rate a: 250 K/s
cooling rate b: 80 K/s
activation energy E: 3.5 eV
diffusion prefactor: 1.0 cm^2/s
kB: 8.617333e-05 eV/K
kB Tp: 0.11402 eV
eps = kB Tp/E: 0.03258
width kB Tp^2/E: 43.10 K
1/a + 1/b: 0.01650 s/K
u0 at the base: 15.82
t_eq, leading formula: 0.7112 s
t_eq, with factor 1-2eps: 0.6649 s
t_eq, full integral: 0.6689 s
leading formula too long by: 6.33 %
fraction lost below base: 6.0e-08
share of t_eq within one width of peak: 66.6 %
t_eq if base is 50 K below peak: 0.4830 s
t_eq for a process with E = 5 eV: 0.4766 s
total duration of spike: 7.425 s
reaction test, rate constant at peak: 3.0 1/s
reaction test, left after spike: 0.332589
reaction test, left after isothermal: 0.332589
boron diffusivity at peak: 4.664e-14 cm^2/s
boron diffusivity at peak: 4.664 nm^2/s
integral of D over time: 3.120 nm^2
rms broadening sqrt(2 D t_eq): 2.498 nm
marker sigma before: 5.00 nm
marker sigma after: 5.589 nm
profile mismatch, of maximum: 5.0e-05
tip rounding time: 0.5 s
t_eq with rounded tip: 0.8892 s
change by rounded tip: +32.9 %
t_eq with radiative cooling: 0.7372 s
change by radiative cooling: +10.2 %
budget sensitivity d ln B/dTp: 2.47 %/K
budget change for peak +5 K: +13.1 %
rough gap at peak temperature: 0.7 eV
rough mean density of states, 300 K: 3e+19 cm^-3
intrinsic density ni at peak: 1.29e+19 cm^-3
p/ni at doping 1e+18 cm^-3: 1.039
p/ni at doping 1e+20 cm^-3: 7.88
added implant, interstitial dose: 1e+15 cm^-2
added implant, source depth: 4 nm
rough interstitial self-diffusion: 5e-16 cm^2/s
silicon atom density, rough: 5e+22 cm^-3
implant-damage equivalent time: 16.0 s
ratio to t_eq of spike: 23.9
rms broadening by damage: 12.2 nm
tests ok
```
